# Schottky and Poole-Frenkel lowering: when current slopes differ by two: verification in Python

```python
"""
Schottky and Poole-Frenkel barrier lowering, Hartree atomic units.
Result under test, for local field F and effective permittivity eps:
  contact (image force):   lowering = sqrt(F/eps)
  charged centre:          lowering = 2*sqrt(F/eps)
At fixed temperature, with ballistic emission at the contact and an escape
rate proportional to exp(lowering/kT) at the centre, the slope of ln(J/F)
against sqrt(F) for compensated centres is twice the slope of ln(J) for the
contact. Without compensation
the two slopes are equal.
kT: thermal energy; phi: contact barrier; e_ion: depth of the centre;
n_don, n_acc: donor and acceptor densities; n: free-electron density.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar

eps, kT, phi, e_ion = 6.25, 0.001, 0.03, 0.03
n_don, n_acc = 1e-9, 1e-10
built_in = 2e-6
roots = np.linspace(0.002, 0.004, 5)
fields = roots**2
hartree_mev = 1000 * pc["Hartree energy in eV"][0]
current_si = pc["atomic unit of current"][0] / pc["Bohr radius"][0]**2


# Image force from the electrostatic stress on the metal plane
def plane_force(x):
    def potential(z, rho):
        return (1 / np.hypot(z - x, rho) - 1 / np.hypot(z + x, rho)) / eps

    def ring(s):
        rho, h = s * x, 1e-3 * x
        normal = (potential(h, rho) - potential(-h, rho)) / (2 * h)
        return eps * normal**2 / (8 * np.pi) * 2 * np.pi * rho * x
    return quad(ring, 0, np.inf, epsabs=0, epsrel=1e-9)[0]


x_test = 50.0
force = plane_force(x_test)
# substitution x = x_test/t maps the path to infinity onto 0 < t < 1
work = quad(lambda t: plane_force(x_test / t) * x_test / t**2,
            0, 1, epsabs=0, epsrel=1e-7)[0]
assert np.isclose(force, 1 / (4 * eps * x_test**2), rtol=1e-5)
assert np.isclose(work, 1 / (4 * eps * x_test), rtol=1e-5)


# Numerical maximum of -strength/r - field*r
def barrier_top(strength, field):
    res = minimize_scalar(
        lambda u: strength * np.exp(-u) + field * np.exp(u),
        bounds=(0, 18), method="bounded", options={"xatol": 1e-9})
    return np.exp(res.x), res.fun


def contact_top(field):
    return barrier_top(1 / (4 * eps), field)


def centre_top(field):
    return barrier_top(1 / eps, field)


contact = np.array([contact_top(f) for f in fields])
centre = np.array([centre_top(f) for f in fields])
assert np.allclose(contact[:, 0], 1 / (2 * np.sqrt(eps * fields)), rtol=1e-5)
assert np.allclose(centre[:, 0], 1 / np.sqrt(eps * fields), rtol=1e-5)
assert np.allclose(contact[:, 1], np.sqrt(fields / eps), rtol=1e-9)
assert np.allclose(centre[:, 1], 2 * np.sqrt(fields / eps), rtol=1e-9)


# Lowest escape energy from connectivity of the allowed region
def lowest_pass(field):
    radius = 1 / np.sqrt(eps * field)
    z = np.linspace(-3, 3, 601)[:, None] * radius
    rho = np.linspace(0, 3, 301)[None, :] * radius
    distance = np.maximum(np.hypot(z, rho), 0.02 * radius)
    energy = -1 / (eps * distance) - field * z
    scale = np.sqrt(field / eps)
    low, high = -3.0 * scale, -1.0 * scale

    def connected(level):
        regions = label(energy <= level)[0]
        return regions[310, 0] > 0 and regions[310, 0] == regions[600, 0]
    assert not connected(low) and connected(high)
    for _ in range(25):
        middle = (low + high) / 2
        if connected(middle):
            high = middle
        else:
            low = middle
    return high


pass_energy = lowest_pass(fields[-1])
# tolerance reflects the finite spatial grid
assert np.isclose(pass_energy, -2 * np.sqrt(fields[-1] / eps), rtol=1e-3)

# Contact current: Fermi flux integrated over momentum at the barrier top
nodes, weights = np.polynomial.legendre.leggauss(100)
p_max = 10 * np.sqrt(kT)
p = (nodes + 1) * p_max / 2
w = weights * p_max / 2


def contact_current(field):
    top = phi - contact_top(field)[1]
    energy = top + p[:, None]**2 / 2 + p[None, :]**2 / 2
    occupation = 1 / (np.exp(energy / kT) + 1)
    flux = p[:, None] * 2 * np.pi * p[None, :] * occupation
    return 2 / (2 * np.pi)**3 * (w @ flux @ w)


current = np.array([contact_current(f) for f in fields])
richardson = kT**2 / (2 * np.pi**2) * np.exp(
    -(phi - np.sqrt(fields / eps)) / kT)
assert np.allclose(current, richardson, rtol=1e-8)


# Bulk density: numerical root of the emission-capture balance
def emission_density(field):
    return (kT / (2 * np.pi))**1.5 * np.exp(
        -(e_ion - centre_top(field)[1]) / kT)


def free_density(field, acceptors):
    n1 = emission_density(field)
    available = n_don - acceptors

    def balance(log_n):
        n = np.exp(log_n)
        return np.log((available - n) * n1) - np.log(n * (acceptors + n))
    return np.exp(brentq(balance, -80, np.log(available * (1 - 1e-9))))


n_comp = np.array([free_density(f, n_acc) for f in fields])
n_uncomp = np.array([free_density(f, 0.0) for f in fields])
assert n_comp.max() < 1e-4 * n_acc
assert n_uncomp.max() < 1e-3 * n_don


def fitted_slope(values):
    coefficients = np.polyfit(roots, np.log(values), 1)
    residual = np.log(values) - np.polyval(coefficients, roots)
    assert np.max(np.abs(residual)) < 1e-4
    return coefficients[0]


slope_s = fitted_slope(current)
slope_pf = fitted_slope(n_comp)
slope_un = fitted_slope(n_uncomp)
assert np.isclose(slope_s, 1 / (kT * np.sqrt(eps)), rtol=1e-5)
assert np.isclose(slope_pf / slope_s, 2, rtol=1e-5)
assert np.isclose(slope_un / slope_s, 1, rtol=1e-3)

# Effect of leaving the field factor in the bulk current
span = roots[-1] - roots[0]
raw_slope = np.log(n_comp[-1] * fields[-1] / (n_comp[0] * fields[0])) / span
mid, step = 0.003, 1e-5
raw_local = (np.log(free_density((mid + step)**2, n_acc) * (mid + step)**2)
             - np.log(free_density((mid - step)**2, n_acc)
                      * (mid - step)**2)) / (2 * step)
assert np.isclose(raw_local, 2 / (kT * np.sqrt(eps)) + 2 / mid, rtol=1e-4)

# Permittivity from the bulk ln(J/F) slope put into either formula;
# for a ballistic contact, a Schottky reading uses the slope of ln J instead
eps_as_s = 1 / (slope_pf * kT)**2
eps_as_pf = 4 / (slope_pf * kT)**2
assert np.isclose(eps_as_pf, eps, rtol=1e-4)
assert np.isclose(eps_as_s, eps / 4, rtol=1e-4)

# Directional emission: each forward ray has its own numerical barrier
ray_nodes, ray_weights = np.polynomial.legendre.leggauss(24)
s_ray = (ray_nodes + 1) / 2


def directional_factor(field):
    rates = np.array([np.exp(centre_top(field * s**2)[1] / kT)
                      for s in s_ray])
    return 0.5 + 0.5 * np.sum(ray_weights / 2 * 2 * s_ray * rates)


directional = np.array([directional_factor(f) for f in fields[[0, -1]]])
b = 2 * np.sqrt(fields[[0, -1]] / eps) / kT
assert np.allclose(directional, 0.5 + (1 + (b - 1) * np.exp(b)) / b**2,
                   rtol=1e-7)
slope_dir = np.log(directional[1] / directional[0]) / span
assert slope_s < slope_dir < slope_pf


# Built-in field: end-to-end slopes against the root of the applied field
def shifted_slopes(shift):
    first, last = fields[0] + shift, fields[-1] + shift
    s = np.log(contact_current(last) / contact_current(first)) / span
    f = np.log(free_density(last, n_acc) / free_density(first, n_acc)) / span
    expected = (np.sqrt(last) - np.sqrt(first)) / (span * kT * np.sqrt(eps))
    assert np.isclose(s, expected, rtol=1e-5)
    assert np.isclose(f / s, 2, rtol=1e-5)
    return s, f


plus_s, plus_pf = shifted_slopes(built_in)
minus_s, minus_pf = shifted_slopes(-built_in)
assert plus_s < slope_s < minus_s

print(f"relative permittivity: {eps:.2f}")
print(f"thermal energy: {kT:.4f} hartree")
print(f"contact barrier: {phi:.3f} hartree")
print(f"centre depth: {e_ion:.3f} hartree")
print(f"donor density: {n_don:.1e} bohr^-3")
print(f"acceptor density, compensated case: {n_acc:.1e} bohr^-3")
print(f"mean donor spacing n_don^(-1/3): {n_don**(-1/3):.0f} bohr")
print(f"image force at {x_test:.0f} bohr: {force:.4e} hartree/bohr")
print(f"work from {x_test:.0f} bohr to infinity: {work:.4e} hartree")
for name, i in (("low", 0), ("high", -1)):
    print(f"{name} field: {fields[i]:.2e} a.u.")
    print(f"  root of field: {roots[i]:.4f} a.u.^(1/2)")
    print(f"  Schottky maximum at: {contact[i, 0]:.2f} bohr")
    print(f"  Poole-Frenkel saddle at: {centre[i, 0]:.2f} bohr")
    print(f"  Schottky lowering: {contact[i, 1]:.6f} hartree"
          f" = {contact[i, 1] * hartree_mev:.2f} meV")
    print(f"  Poole-Frenkel lowering: {centre[i, 1]:.6f} hartree"
          f" = {centre[i, 1] * hartree_mev:.2f} meV")
    print(f"  contact current density: {current[i]:.4e} a.u."
          f" = {current[i] * current_si:.4e} A/m^2")
    print(f"  free density, compensated: {n_comp[i]:.4e} bohr^-3")
    print(f"  free density, uncompensated: {n_uncomp[i]:.4e} bohr^-3")
print(f"lowest pass on grid, high field: {pass_energy:.6f} hartree")
print("slopes below are in a.u.^(-1/2)")
print(f"Schottky slope of ln J: {slope_s:.2f}")
print(f"Poole-Frenkel slope of ln(J/F), compensated: {slope_pf:.2f}")
print(f"ratio of these slopes: {slope_pf / slope_s:.4f} (no unit)")
print(f"Poole-Frenkel slope of ln(J/F), uncompensated: {slope_un:.2f}")
print(f"Poole-Frenkel ln J, end-to-end slope: {raw_slope:.1f}")
print(f"Poole-Frenkel ln J, local slope at root {mid:.3f}: {raw_local:.1f}")
print(f"permittivity if ln(J/F) slope taken as Schottky ln J: {eps_as_s:.4f}")
print(f"permittivity if read as Poole-Frenkel: {eps_as_pf:.4f}")
print(f"directional rate factor, low field: {directional[0]:.4f}")
print(f"directional rate factor, high field: {directional[1]:.4f}")
print(f"directional end-to-end slope: {slope_dir:.1f}")
print(f"directional slope / Schottky slope: {slope_dir / slope_s:.3f}")
print(f"built-in field: {built_in:.1e} a.u.")
print(f"aiding built-in field, Schottky slope: {plus_s:.1f}")
print(f"aiding built-in field, Poole-Frenkel slope: {plus_pf:.1f}")
print(f"opposing built-in field, Schottky slope: {minus_s:.1f}")
print(f"opposing built-in field, Poole-Frenkel slope: {minus_pf:.1f}")
print("finished without a failed check")
```

Running it gives:

```
relative permittivity: 6.25
thermal energy: 0.0010 hartree
contact barrier: 0.030 hartree
centre depth: 0.030 hartree
donor density: 1.0e-09 bohr^-3
acceptor density, compensated case: 1.0e-10 bohr^-3
mean donor spacing n_don^(-1/3): 1000 bohr
image force at 50 bohr: 1.6000e-05 hartree/bohr
work from 50 bohr to infinity: 8.0000e-04 hartree
low field: 4.00e-06 a.u.
  root of field: 0.0020 a.u.^(1/2)
  Schottky maximum at: 100.00 bohr
  Poole-Frenkel saddle at: 200.00 bohr
  Schottky lowering: 0.000800 hartree = 21.77 meV
  Poole-Frenkel lowering: 0.001600 hartree = 43.54 meV
  contact current density: 1.0550e-20 a.u. = 2.4955e-02 A/m^2
  free density, compensated: 8.3755e-18 bohr^-3
  free density, uncompensated: 3.0505e-14 bohr^-3
high field: 1.60e-05 a.u.
  root of field: 0.0040 a.u.^(1/2)
  Schottky maximum at: 50.00 bohr
  Poole-Frenkel saddle at: 100.00 bohr
  Schottky lowering: 0.001600 hartree = 43.54 meV
  Poole-Frenkel lowering: 0.003200 hartree = 87.08 meV
  contact current density: 2.3480e-20 a.u. = 5.5539e-02 A/m^2
  free density, compensated: 4.1484e-17 bohr^-3
  free density, uncompensated: 6.7890e-14 bohr^-3
lowest pass on grid, high field: -0.003200 hartree
slopes below are in a.u.^(-1/2)
Schottky slope of ln J: 400.00
Poole-Frenkel slope of ln(J/F), compensated: 800.00
ratio of these slopes: 2.0000 (no unit)
Poole-Frenkel slope of ln(J/F), uncompensated: 399.99
Poole-Frenkel ln J, end-to-end slope: 1493.1
Poole-Frenkel ln J, local slope at root 0.003: 1466.7
permittivity if ln(J/F) slope taken as Schottky ln J: 1.5625
permittivity if read as Poole-Frenkel: 6.2500
directional rate factor, low field: 2.0515
directional rate factor, high field: 5.8683
directional end-to-end slope: 525.5
directional slope / Schottky slope: 1.314
built-in field: 2.0e-06 a.u.
aiding built-in field, Schottky slope: 358.6
aiding built-in field, Poole-Frenkel slope: 717.3
opposing built-in field, Schottky slope: 465.5
opposing built-in field, Poole-Frenkel slope: 931.0
finished without a failed check
```
